# Flat-Band Capacitance of Doped Silicon under a Thin High-k Stack

## Problem

A metal gate lies on an insulating stack over p-type silicon. The stack has 0.50 nm of a SiO2-like interlayer, with relative permittivity 3.9, under 2.50 nm of a hafnium-oxide-like film, with relative permittivity 19.5. The silicon has relative permittivity 11.7 and is uniformly doped to $N=10^{17}\ \mathrm{cm^{-3}}$. The temperature is 300 K.

What fraction of the insulator capacitance does a small alternating signal measure at flat band, and how do interface traps and the main neglected effects change it?

Take the dopants as fully ionized, the holes as a classical Boltzmann gas that follows the signal, and the electrons as negligible in number. The metal gate does not deplete. Traps are left out at first. Capacitances are per unit area.

Let $\psi(x)$ be the potential in the silicon relative to its neutral bulk, with $x$ pointing from the interface into the silicon, and let $u=q\psi/kT$, with $q>0$ the elementary charge. Flat band means zero net silicon charge. In the classical model this gives $\psi=0$ everywhere.

## The insulator as one thickness

There is no charge inside the stack in this model, so the displacement is the same in both layers and equals the gate charge $Q$. The voltage across layer $i$, of thickness $t_i$ and relative permittivity $k_i$, is $Qt_i/(k_i\varepsilon_0)$. Adding the layers gives

$$V_\text{ins}=\frac{Q}{\varepsilon_0}\sum_i\frac{t_i}{k_i}=\frac{Qt}{3.9\,\varepsilon_0},\qquad t=\sum_i t_i\frac{3.9}{k_i}.$$

Here $t=0.50+2.50\times(3.9/19.5)=1.00$ nm. This is the equivalent oxide thickness. With $\varepsilon_\text{ox}=3.9\,\varepsilon_0$,

$$C_\text{ox}=\frac{\varepsilon_\text{ox}}{t}=3.453\ \mathrm{\mu F/cm^2}.$$

## First estimate by scaling

At flat band the silicon is neutral, but it is not a metal. A small change $\delta\psi$ at its surface must be screened by a change in hole density, and this takes a certain depth $\ell$.

A Boltzmann gas changes its density by a fraction of order $q\,\delta\psi/kT$, so the charge density changes by about $qN(q\,\delta\psi/kT)$. Poisson's equation relates this to the curvature of the potential, about $\delta\psi/\ell^2$:

$$\varepsilon_s\frac{\delta\psi}{\ell^2}\sim\frac{q^2N}{kT}\,\delta\psi
\quad\Rightarrow\quad
\ell\sim L_D=\sqrt{\frac{\varepsilon_s kT}{q^2N}}.$$

This is the Debye length. With $kT/q=25.85$ mV, $\varepsilon_s=1.036\times10^{-10}$ F/m and $qN=1.602\times10^{4}\ \mathrm{C/m^3}$,

$$L_D=\sqrt{\frac{1.036\times10^{-10}\times0.02585}{1.602\times10^{4}}}\ \mathrm{m}=12.9\ \mathrm{nm}.$$

The silicon thus acts roughly as a capacitor of thickness $L_D$. Silicon has three times the permittivity of the oxide, so this equals an oxide of thickness $12.93/3=4.31$ nm, well above the 1 nm of the insulator. In a series connection the smaller capacitance dominates. If the insulator is ignored altogether, $C\approx\varepsilon_s/L_D$ and

$$\frac{C}{C_\text{ox}}\approx\frac{1}{4.31}=0.23.$$

Scaling leaves two points open: the numerical factor in front of $\varepsilon_s/L_D$, and the cost of dropping the insulator.

## Exact solution of the classical model

**Charge in the silicon.** In equilibrium the Fermi level is constant, so a positive potential lowers the hole density to $p=Ne^{-u}$. The charge density is $q(p-N)$, and Poisson's equation $\varepsilon_s\psi''=-q(p-N)$ becomes, after multiplication by $q/(\varepsilon_s kT)$,

$$u''=\frac{1-e^{-u}}{L_D^2}.$$

Multiply by $u'$ and integrate from the bulk, where $u=u'=0$:

$$\tfrac12u'^2=\frac{1}{L_D^2}\int_0^u(1-e^{-v})\,dv=\frac{e^{-u}+u-1}{L_D^2}.$$

The potential decays into the bulk, so $u'$ has the sign opposite to $u$. Writing $u_s$ for the surface value,

$$u'(0)=-\frac{F(u_s)}{L_D},\qquad F(u)=\operatorname{sgn}(u)\sqrt{2(e^{-u}+u-1)}.$$

Without charge at the interface the displacement is continuous there, so the gate charge is

$$Q=-\varepsilon_s\psi'(0)=\frac{\varepsilon_s}{L_D}\frac{kT}{q}F(u_s).$$

**Silicon capacitance.** Since $d\psi_s=(kT/q)\,du_s$,

$$C_s=\frac{dQ}{d\psi_s}=\frac{\varepsilon_s}{L_D}\frac{dF}{du_s}=\frac{\varepsilon_s}{L_D}\,\frac{1-e^{-u_s}}{F(u_s)}.$$

At flat band the last fraction is $0/0$, so the limit needs a series. From $e^{-u}=1-u+u^2/2-u^3/6+\dots$,

$$F^2=u^2-\frac{u^3}{3}+\dots,\qquad F=u\left(1-\frac u6+\dots\right),\qquad \frac{dF}{du}=1-\frac u3+\dots$$

Therefore

$$C_s=\frac{\varepsilon_s}{L_D}\left(1-\frac{u_s}{3}+\dots\right),\qquad C_s(0)=\frac{\varepsilon_s}{L_D}=0.801\ \mathrm{\mu F/cm^2}.$$

The factor left open by scaling is one. The negative slope says that a positive surface potential, which depletes the silicon of holes, lowers the capacitance.

The depletion approximation fails here. It replaces the screening region by a layer emptied of holes, whose width goes to zero at flat band. It would give infinite $C_s$ and hence $C=C_\text{ox}$.

**Series connection.** A change of gate voltage divides between insulator and silicon:

$$dV=\frac{dQ}{C_\text{ox}}+d\psi_s=dQ\left(\frac1{C_\text{ox}}+\frac1{C_s}\right).$$

With $C_\text{FB}=dQ/dV$ at flat band,

$$\frac{C_\text{FB}}{C_\text{ox}}=\frac{1}{1+C_\text{ox}/C_s}=\frac{1}{1+\dfrac{\varepsilon_\text{ox}}{\varepsilon_s}\dfrac{L_D}{t}}=\frac1{1+4.310}=0.188.$$

The flat-band capacitance is about 19 percent of the oxide capacitance, or $0.650\ \mathrm{\mu F/cm^2}$. A numerical solution of the nonlinear Poisson equation through both insulating layers and the silicon, with the gate charge differentiated with respect to gate voltage, gives 0.18834. The formula gives the same digits.

The share of the signal that falls in the silicon is $d\psi_s/dV=C_\text{FB}/C_s=1-C_\text{FB}/C_\text{ox}=0.81$. The linear result is therefore safe for a signal whose silicon part is small compared with $kT/q=25.9$ mV. It degrades slowly, because the linear slope of $C$ cancels in the response at the signal frequency: a 25 mV rms signal reads 0.191 and a 50 mV rms signal 0.198.

## Comparison of the two

The estimate $C_s/C_\text{ox}=0.232$ exceeds the solution 0.188 by 23 percent of the latter. The excess can be traced:

$$\frac{C_s}{C_\text{FB}}=1+\frac{C_s}{C_\text{ox}}=1.232.$$

Since the factor in $C_s$ is one, the whole error comes from dropping the insulator. It shrinks as the insulator gets thinner at fixed doping and temperature.

For a thick insulator the opposite approximation, $C\approx C_\text{ox}$, is the natural one. With the same silicon, the solution gives:

| Equivalent oxide thickness | $C_\text{FB}/C_\text{ox}$ |
|---|---:|
| 1 nm | 0.188 |
| 2 nm | 0.317 |
| 5 nm | 0.537 |
| 10 nm | 0.699 |

At 10 nm, setting $C=C_\text{ox}$ is still 43 percent too high relative to the solution, because $C_\text{ox}/C_s=4.31/10$. The crossover, where the ratio is one half, lies at $t=4.31$ nm for this doping. If $t$ is held at 1 nm instead, the crossover needs $L_D=3$ nm. Because $N\propto L_D^{-2}$, the doping must rise by $4.31^2$, to $1.86\times10^{18}\ \mathrm{cm^{-3}}$ in this model of fully ionized dopants and classical holes. At that doping the quantum repulsion discussed below alone would lower the ratio from 0.50 to about 0.42.

## Interface traps

Let $D_\text{it}$ be the number of interface states per area and energy, roughly constant around the Fermi level. Raising the surface potential by $d\psi_s$ lowers these states by $q\,d\psi_s$ relative to the Fermi level. Then $D_\text{it}q\,d\psi_s$ more electrons are captured, and the trap charge changes by $-q^2D_\text{it}\,d\psi_s$. The gate must supply the opposite charge in addition to that which balances the silicon:

$$dQ=(C_s+C_\text{it})\,d\psi_s,\qquad C_\text{it}=q^2D_\text{it}.$$

Replacing $C_s$ by $C_s+C_\text{it}$ in the series formula gives

$$\frac{C}{C_\text{ox}}=\frac{C_s+C_\text{it}}{C_\text{ox}+C_s+C_\text{it}}.$$

For $D_\text{it}=10^{12}\ \mathrm{cm^{-2}eV^{-1}}$, $C_\text{it}=0.160\ \mathrm{\mu F/cm^2}$ and the ratio rises to $0.961/4.414=0.218$. At $10^{11}$ in the same unit it is 0.191. At $5\times10^{12}$, $C_\text{it}$ happens to equal $C_s$ closely. Doubling the silicon-side capacitance has the same effect on the ratio as doubling $t$, which is why 0.317 appears again.

These values hold when the traps follow the signal. If the signal is too fast for them, $C_\text{it}$ drops out and the ratio at flat band returns to 0.188. At this doping that limit needs a very high frequency. The capture time $1/(\sigma v p)$, with capture cross section $\sigma=10^{-15}$ to $10^{-16}\ \mathrm{cm^2}$, thermal velocity $v\approx10^7$ cm/s and $p=10^{17}\ \mathrm{cm^{-3}}$, is 1 to 10 ns, so such traps still follow a 1 MHz signal at flat band. The traps still follow the slow bias sweep, for which $dV/d\psi_s=1+(C_s+C_\text{it})/C_\text{ox}$. At $10^{12}\ \mathrm{cm^{-2}eV^{-1}}$ this is 1.28 instead of 1.23, so the measured curve is stretched along the voltage axis.

## What the classical model leaves out

**Quantum repulsion.** A hole wave vanishes at a hard wall. Standing waves $\sin kx$ have relative density $2\sin^2kx=1-\cos2kx$. Averaging with thermal weights $e^{-a^2k^2}$, where $a=\hbar/\sqrt{2mkT}$, multiplies the density by

$$w(x)=1-e^{-x^2/a^2}.$$

For a hole mass of 0.3 electron masses, $a=2.2$ nm. This is about a sixth of $L_D$, so a correction of modest size is expected. Putting $p=Nwe^{-u}$ into Poisson's equation and solving at zero silicon charge gives a ratio of 0.175. Masses of 0.2 and 0.5 give 0.172 and 0.177. The reduction is 6 to 9 percent of the classical value. For the mass 0.3 it amounts to adding about 0.4 nm to the total equivalent thickness of $1+4.31=5.31$ nm. This is an estimate, since it uses one isotropic mass, an infinitely hard wall and a local response to the potential. A self-consistent Schrödinger–Poisson treatment with the same masses lowers the ratios by a further 0.0002 to 0.0005, to 0.174 for the mass 0.3. A finite barrier works the other way: 4.5 eV with an oxide mass of 0.3 to 0.5 raises the ratios by 0.001 to 0.002, so the third digit is uncertain. A six-band model of the silicon valence band at a hard (100) wall, used with the same local response, gives 0.1735, inside the range above. Zero charge now requires a gate voltage 3 to 5 mV more negative, which draws holes in to make up for those missing near the wall.

**Incomplete ionization.** Write the ionized fraction as $f=1/(1+bp)$, where $b=4e^{E_b/kT}/N_v$ for an acceptor with binding energy $E_b$ and fourfold degeneracy, and $N_v\approx2.5\times10^{19}\ \mathrm{cm^{-3}}$ is the effective density of states of the valence band. The charge density divided by $q$ is $p-N/(1+bp)$. Its derivative with respect to $\ln p$ measures the screening:

$$p+\frac{Nbp}{(1+bp)^2}=Nf+Nf(1-f)=Nf(2-f),$$

because neutrality gives $p=Nf$. For boron bound by 45 meV, $f=0.922$, yet $f(2-f)=0.994$: the dopants' own change of charge nearly makes up for the missing holes. The ratio is 0.188 if the dopants follow the signal and 0.182 if they do not. These digits depend on the rough value of $N_v$: between $1.8$ and $3.1\times10^{19}\ \mathrm{cm^{-3}}$, $f$ runs from 0.90 to 0.94, the first ratio from 0.187 to 0.188 and the second from 0.180 to 0.183.

**Discrete dopants.** At $10^{17}\ \mathrm{cm^{-3}}$ the dopant spacing is comparable to $L_D$ ($N^{-1/3}=21.5$ nm, with a mean nearest-neighbour distance of about 12 nm for random positions), and a sphere of radius $L_D$ holds about one dopant, so the smooth background and the mean-field Poisson equation are themselves approximations. A rough Debye–Hückel estimate that applies the bulk correlation energy locally raises the classical ratio by about 2 percent of its value, to about 0.192. The surface alters this at the same order. With the image force of the insulators and the gate, and with no dopants beyond the interface, the estimate gives about 0.189 for classical holes and raises the hard-wall value for the mass 0.3 from 0.175 to about 0.178.

**Statistics and temperature.** Fermi statistics change the ratio by about 0.0001. Heating to 400 K at fixed doping lengthens $L_D$ by $\sqrt{4/3}$ and lowers the ratio to 0.167.

**Leakage.** Let tunnelling add a conductance $G$ in parallel with $C$, and let a resistance $r$ be in series. With $Y=G+i\omega C$, the total admittance is $Y/(1+rY)$, whose imaginary part is $\omega C/|1+rY|^2$. The capacitance read from it is

$$C_m=\frac{C}{(1+rG)^2+(\omega rC)^2}.$$

For the assumed values $G=1\ \mathrm{S/cm^2}$, $r=5\ \mathrm{m\Omega\,cm^2}$ and 1 MHz, the reading is 1.0 percent low. In the trap-free model, the relative slope of $C$ with gate voltage at flat band is $-0.812^2/(3\times25.85\ \mathrm{mV})$, or $-0.85$ percent per millivolt. The misreading would thus shift an inferred flat-band voltage by about 1.2 mV. Nearly all of it comes from $rG$; with $G=0$ the reading is only 0.04 percent low. A rough tunnelling estimate for this stack reaches $G$ of order $1\ \mathrm{S/cm^2}$ at flat band only for a gate whose Fermi level lies near the silicon conduction-band edge, and gives values smaller by four orders of magnitude or more for midgap or p-type gates. A full-thickness wafer at this doping has $r$ nearer 10 to $14\ \mathrm{m\Omega\,cm^2}$; $12\ \mathrm{m\Omega\,cm^2}$ with the same $G$ reads 2.6 percent low.

## Beside real gate stacks

An equivalent thickness near 1 nm is typical of hafnium-based logic gates. The doping is on the low side for bulk planar transistors with such gates, where roughly $10^{18}\ \mathrm{cm^{-3}}$ is common, and the ratio there would be higher: 0.42 classically at $10^{18}\ \mathrm{cm^{-3}}$, and 0.36 to 0.37 with quantum repulsion for a hole mass of 0.3, a larger correction than at $10^{17}$ because $L_D$ is then only about twice $a$. At that doping the second digit is uncertain: incomplete ionization alone lowers the classical 0.42 to about 0.41, while correlation and image force raise the value with quantum repulsion by about 0.01. Thin fins and films break the assumption of deep, uniformly doped silicon, so the formula does not apply to them. For a bulk capacitor with the present numbers, quantum repulsion moves the estimate to 17 or 18 percent, while responding traps at $10^{12}\ \mathrm{cm^{-2}eV^{-1}}$ move the classical value to 22 percent; the two together give 20 to 21 percent. Fixed insulator charge, taken as a laterally uniform sheet, shifts the flat-band voltage but leaves the ratio unchanged, since it does not vary with the signal. Real fixed charges are points, and they make the surface potential uneven: a regular array of positive charges at the silicon interface raises the classical ratio to 0.191 at $10^{12}\ \mathrm{cm^{-2}}$ and 0.196 at $5\times10^{12}\ \mathrm{cm^{-2}}$. With quantum repulsion included, the rise for the array at $10^{12}\ \mathrm{cm^{-2}}$ is only about 0.0005. Randomly placed charges act more strongly: the classical ratio becomes roughly 0.194 at $10^{12}\ \mathrm{cm^{-2}}$ and roughly 0.22 at $5\times10^{12}\ \mathrm{cm^{-2}}$, and the rise with quantum repulsion at $10^{12}\ \mathrm{cm^{-2}}$ is about 0.002. The numerical output lists the main values used here.

## Calculated quantities

```
doping: 1.0e+17 cm^-3; temperature: 300 K
relative permittivity Si, SiO2, high-k: 11.7, 3.9, 19.5
interlayer thickness: 0.50 nm
high-k thickness: 2.50 nm
equivalent oxide thickness: 1.00 nm
thermal voltage kT/q: 25.852 mV
Debye length: 12.929 nm
oxide equivalent of Debye length: 4.310 nm
oxide capacitance: 3.4531 uF/cm^2
silicon flat-band capacitance: 0.8013 uF/cm^2
total flat-band capacitance: 0.6504 uF/cm^2
C_FB/C_ox, formula: 0.18834 (dimensionless)
C_FB/C_ox, Poisson solution: 0.18834 (dimensionless)
relative slope dC_s/du / C_s at u=0: -0.3333
C_FB/C_ox at EOT 1 nm: 0.1883
C_FB/C_ox at EOT 2 nm: 0.3170
C_FB/C_ox at EOT 5 nm: 0.5371
C_FB/C_ox at EOT 10 nm: 0.6988
doping for C_FB/C_ox = 0.5: 1.857e+18 cm^-3
C_FB/C_ox at 400 K: 0.1673
traps 1e+11 /(cm^2 eV): C_it 0.0160 uF/cm^2, ratio 0.1914
traps 1e+12 /(cm^2 eV): C_it 0.1602 uF/cm^2, ratio 0.2178
traps 5e+12 /(cm^2 eV): C_it 0.8011 uF/cm^2, ratio 0.3170
quantum, mass 0.2 m_e: wall length 2.71 nm, shift -4.96 mV, ratio 0.1720
quantum, mass 0.3 m_e: wall length 2.22 nm, shift -4.03 mV, ratio 0.1747
quantum, mass 0.5 m_e: wall length 1.72 nm, shift -3.10 mV, ratio 0.1774
valence-band effective density: 2.5e+19 cm^-3
boron binding energy: 45 meV
ionized boron fraction: 0.9224
screening response / N, dopants following: 0.9940
ratio, dopants following: 0.1879
ratio, dopants frozen: 0.1822
Fermi/Boltzmann screening response: 0.99860
ratio with Fermi statistics: 0.18823
measurement frequency: 1.0 MHz
leakage conductance: 1.0 S/cm^2
series resistance: 5.0 mohm cm^2
capacitive admittance: 4.086 S/cm^2
measured/true capacitance with leakage: 0.9897
```
